# How elastic collisions cool electrons: the Davydov term, built step by step

A light electron loses little energy when it bounces off a heavy atom, and it can also gain some. The six problems below turn this exchange into an operator acting on the electron distribution. Each problem starts with a question: commit to an answer before reading the solution.

**Conventions and premises.** Electrons have mass $m$, velocity $\mathbf v$, speed $v$ and energy $\varepsilon=mv^2/2$. Atoms have mass $M$, velocity $\mathbf V$, density $N$ and a Maxwellian distribution at temperature $T$ with no mean flow. The electron distribution $f$ is normalised by $\int f\,d^3v=n_e$, and $f_0(v)$ is its average over directions. Space is uniform, there is no electric field, and electrons collide elastically with atoms only. The differential cross-section $\sigma(g,\chi)$ depends on the relative speed $g$ and the scattering angle $\chi$ in the centre-of-mass frame. The momentum-transfer collision frequency is

$$\nu_m(g)=N g\int(1-\cos\chi)\,\sigma(g,\chi)\,d\Omega .$$

We write $\beta=m/M$ and keep terms up to first order in $\beta$, with $v$ and $k_BT/m$ held fixed. The operator found in this way is then used at all speeds.

## Problem 1. One collision

**Predict first:** if the atom is at rest, can the electron gain energy?

Find the electron's energy change in one elastic collision with an atom of velocity $\mathbf V$. Then specialise to an atom at rest.

**Solution.** Let $\mathbf g=\mathbf v-\mathbf V$ be the relative velocity before the collision and $\mathbf g'$ the one after it. The centre-of-mass velocity

$$\mathbf W=\frac{m\mathbf v+M\mathbf V}{m+M}$$

is conserved, and elasticity gives $|\mathbf g'|=|\mathbf g|$. The electron velocities before and after are

$$\mathbf v=\mathbf W+\frac{M}{m+M}\mathbf g,\qquad \mathbf v'=\mathbf W+\frac{M}{m+M}\mathbf g'.$$

Squaring and subtracting, the terms in $g^2$ and $g'^2$ cancel. With the reduced mass $\mu=mM/(m+M)$,

$$\Delta\varepsilon=\mu\,\mathbf W\cdot(\mathbf g'-\mathbf g).$$

For $\mathbf V=0$ we have $\mathbf g=\mathbf v$ and $\mathbf W=m\mathbf v/(m+M)$, so

$$\Delta\varepsilon=-\frac{2mM}{(m+M)^2}(1-\cos\chi)\,\varepsilon .$$

This is never positive: an atom at rest cannot give energy to the electron. To first order in $\beta$ the lost fraction is $2\beta(1-\cos\chi)$. The factor $1-\cos\chi$ is the one that defines $\nu_m$.

## Problem 2. The mean energy drift in a warm gas

**Predict first:** suppose $\nu_m$ grows with relative speed. Does an electron with energy $3k_BT/2$ gain energy on average, lose it, or stay level?

Find the mean rate of energy change $A(v)$ of an electron of speed $v$, to first order in $\beta$.

**Solution.** Averaged over the azimuth around $\mathbf g$, the vector $\mathbf g'$ becomes $\mathbf g\cos\chi$. Therefore

$$\int N g\,\sigma\,(\mathbf g'-\mathbf g)\,d\Omega=-\nu_m(g)\,\mathbf g,$$

and Problem 1 gives

$$A(v)=-\mu\,\big\langle \nu_m(g)\,\mathbf W\cdot\mathbf g\big\rangle ,$$

where the brackets are the average over atomic velocities. For the Maxwellian gas, $\langle V_i\rangle=0$ and $\langle V_iV_j\rangle=(k_BT/M)\,\delta_{ij}$. A component of $\mathbf V$ thus counts as order $\sqrt\beta$, and products of two components must be kept.

To the order needed,

$$\mathbf W\cdot\mathbf g\approx \mathbf v\cdot\mathbf V+\beta v^2-V^2,\qquad
\nu_m(g)\approx\nu_m(v)-\frac{\mathbf v\cdot\mathbf V}{v}\,\nu_m'(v).$$

Multiply these and average. The term linear in $\mathbf V$ vanishes. The product of the two linear terms survives and contributes $-(k_BT/M)\,v\nu_m'$. With $\mu\approx m$,

$$A(v)=-\beta\left[mv^2\nu_m-k_BT\,(3\nu_m+v\nu_m')\right].$$

Now check the prediction. For $\nu_m\propto v^r$ with $r>-3$ the drift is zero at

$$\varepsilon=\frac{3+r}{2}\,k_BT .$$

Below this energy the electron gains on average, and above it the electron loses. For $r>0$ the balance point lies above $3k_BT/2$, so the electron in the question gains energy. The derivative term is responsible: approaching atoms are met at a higher relative speed and hence more frequently, and they push the energy up.

## Problem 3. The random part

**Predict first:** the drift is of order $\beta$. Is the mean squared energy change of order $\beta$ or $\beta^2$?

Find $B(v)$, the rate at which the squared energy changes $(\Delta\varepsilon)^2$ accumulate.

**Solution.** One might expect $\beta^2$ from squaring the fractional loss of Problem 1. But a moving atom changes the energy by a term linear in $\mathbf V$, which is of order $\sqrt\beta$. Its square is of order $\beta$.

To leading order $\mathbf W\approx\mathbf V$ and $\mathbf g\approx\mathbf v$, so

$$\Delta\varepsilon\approx m\,\mathbf V\cdot\mathbf d,\qquad \mathbf d=\mathbf g'-\mathbf g,\qquad |\mathbf d|^2=2v^2(1-\cos\chi).$$

The average over atoms gives $\langle(\mathbf V\cdot\mathbf d)^2\rangle=(k_BT/M)|\mathbf d|^2$. Multiplying by the collision rate and integrating over angles,

$$B(v)=2\beta\,mv^2\,k_BT\,\nu_m(v)=4\beta\,\varepsilon\,k_BT\,\nu_m .$$

What about the third moment? Its leading term is of order $\beta^{3/2}$ and odd in $\mathbf V$, so it averages to zero. Higher moments start at order $\beta^2$. At first order in $\beta$, the pair $A$ and $B$ therefore describes the whole energy exchange.

## Problem 4. From moments to the collision operator

**Predict first:** $A$ contains the derivative $\nu_m'$. Will the final operator, written as the divergence of a flux, keep $\nu_m'$ inside that flux?

Use $A$ and $B$ to find $C_0$, the rate of change of $f_0$ due to collisions.

**Solution.** Let $F(\varepsilon)\,d\varepsilon$ be the density of electrons with energy in $d\varepsilon$. Since $d\varepsilon=mv\,dv$,

$$F\,d\varepsilon=4\pi v^2f_0\,dv\quad\Rightarrow\quad F=\frac{4\pi v}{m}f_0 .$$

Take a smooth test function $\phi(\varepsilon)$. Expanding $\phi(\varepsilon+\Delta\varepsilon)-\phi(\varepsilon)$ to second order and using the two moments,

$$\frac{d}{dt}\int\phi F\,d\varepsilon=\int F\left(A\,\phi'+\tfrac12B\,\phi''\right)d\varepsilon .$$

Because $A$ and $B$ depend on speed alone, the directional average $f_0$ is all that enters. Let $f_0$ be smooth, $\nu_m$ finite at $v=0$, and $f_0$ fall off fast enough at large $v$ for the boundary terms to vanish. Integration by parts then gives

$$\frac{\partial F}{\partial t}=-\frac{\partial J}{\partial\varepsilon},\qquad J=AF-\frac12\frac{\partial(BF)}{\partial\varepsilon}.$$

Now use $\partial/\partial\varepsilon=(mv)^{-1}\,\partial/\partial v$. The diffusion part is

$$\frac12\frac{\partial(BF)}{\partial\varepsilon}
=\frac{4\pi\beta k_BT}{m}\left[3v\nu_mf_0+v^2\nu_m'f_0+v^2\nu_m\frac{df_0}{dv}\right],$$

and the drift part is

$$AF=-\frac{4\pi\beta}{m}\left[mv^3\nu_mf_0-k_BT\,(3v\nu_m+v^2\nu_m')f_0\right].$$

When they are subtracted, the terms with $3v\nu_m$ and $v^2\nu_m'$ cancel in pairs:

$$J=-4\pi\beta\,v^3\nu_m\left(f_0+\frac{k_BT}{mv}\frac{df_0}{dv}\right).$$

So the derivative of $\nu_m$ drops out of the flux. Dividing $\partial F/\partial t$ by $4\pi v/m$ yields the **Davydov elastic collision term**

$$\boxed{\,C_0=\frac{m}{M}\,\frac1{v^2}\frac{d}{dv}\left[v^3\nu_m(v)\left(f_0+\frac{k_BT}{mv}\frac{df_0}{dv}\right)\right]}$$

The first term in the bracket carries electrons towards low speed. The second spreads them, with a strength set by the gas temperature.

## Problem 5. Equilibrium and energy loss

**Predict first:** does the shape of the zero-flux distribution depend on how $\nu_m$ varies with speed?

(a) Find the distribution with zero flux. (b) Find the mean energy loss for constant $\nu_m$. (c) Repeat (b) for $\nu_m=cv$, with $c$ a positive constant and Maxwellian electrons at temperature $T_e$.

**Solution.** (a) For $\nu_m>0$, zero flux requires

$$\frac{df_0}{dv}=-\frac{mv}{k_BT}f_0\quad\Rightarrow\quad f_0\propto e^{-mv^2/(2k_BT)} .$$

This is the Maxwellian at the gas temperature, whatever the speed dependence of $\nu_m$. The collision frequency sets the pace of the approach, not the end point.

(b) Multiply $C_0$ by $mv^2/2$, integrate over velocity space and integrate by parts once:

$$n_e\frac{d\bar\varepsilon}{dt}=-4\pi\beta\int_0^\infty m v^4\nu_m\left(f_0+\frac{k_BT}{mv}\frac{df_0}{dv}\right)dv .$$

For constant $\nu_m$ the first term gives $2n_e\bar\varepsilon$ times $-\beta\nu_m$. A further integration by parts turns the second into $-3n_ek_BT$ times the same factor. Hence

$$\frac{d\bar\varepsilon}{dt}=-\frac{2m}{M}\,\nu_m\left(\bar\varepsilon-\frac32k_BT\right),$$

and no assumption about the shape of $f_0$ was needed.

(c) Averaging the drift of Problem 2 with $\nu_m=cv$ gives

$$\frac{d\bar\varepsilon}{dt}=-\beta c\left(m\langle v^3\rangle-4k_BT\langle v\rangle\right).$$

For Maxwellian electrons $m\langle v^3\rangle=4k_BT_e\langle v\rangle$, so

$$\frac{d\bar\varepsilon}{dt}=-4\beta\,\langle\nu_m\rangle\,k_B(T_e-T).$$

Inserting the average $\langle\nu_m\rangle$ into the formula of part (b) would give the coefficient 3 in place of 4. The condition of constant $\nu_m$ therefore matters: here fast electrons collide more often and also carry more energy to lose.

## Problem 6. Sub-threshold electrons in magnesium vapour

Magnesium vapour, with atomic mass 24.305 amu, is held at 900 K. A group of electrons starts with the single energy $\varepsilon_0=$ 1.0 eV, an assumed value. The collision frequency is constant at an assumed $\nu_m=$ 10⁸ s⁻¹. "Sub-threshold" enters as a premise of the model: excitation and ionisation are left out.

**Predict first:** the group starts perfectly sharp in energy. As it cools, does its energy width grow steadily to the thermal value, or does it overshoot?

Find the cooling time, the mean energy and the width of the group.

**Solution.** *The cooling time.* Set $\kappa=2m\nu_m/M$ and $D=\varepsilon_0-\tfrac32k_BT$. Problem 5(b) integrates to

$$\bar\varepsilon(t)=\tfrac32k_BT+D\,e^{-\kappa t}.$$

The mass ratio is $m/M=$ 2.26 × 10⁻⁵, so $1/\kappa=$ 2.22 × 10⁻⁴ s. This equals 2.22 × 10⁴ intervals of length $1/\nu_m$. The final mean energy is $\tfrac32k_BT=$ 0.116 eV, and the initial loss rate is 3990 eV/s.

*Drift against random exchange.* At the start, the mean loss during one interval $1/\nu_m$ is 3.99 × 10⁻⁵ eV. The root-mean-square random exchange in the same interval is $\sqrt{B/\nu_m}=$ 0.00265 eV, which is larger.

*The width.* Put $\phi=\varepsilon^2$ into the test-function equation of Problem 4. For constant $\nu_m$ we have $A=-\kappa(\varepsilon-\tfrac32k_BT)$ and $B=2\kappa k_BT\,\varepsilon$, so

$$\frac{d\langle\varepsilon^2\rangle}{dt}=\langle2\varepsilon A+B\rangle=-2\kappa\langle\varepsilon^2\rangle+5\kappa k_BT\,\bar\varepsilon .$$

Subtracting $d\bar\varepsilon^2/dt$ gives an equation for the variance $s^2=\langle\varepsilon^2\rangle-\bar\varepsilon^2$:

$$\frac{ds^2}{dt}=-2\kappa s^2+2\kappa k_BT\,\bar\varepsilon .$$

With $s(0)=0$ and $q=e^{-\kappa t}$, its solution is

$$s^2=k_BT\left[\tfrac32k_BT\,(1-q^2)+2D\,(q-q^2)\right].$$

| Time | $t$ (s) | Mean energy (eV) | Width $s$ (eV) |
|---|---|---|---|
| $1/\kappa$ | 2.22 × 10⁻⁴ | 0.441 | 0.199 |
| $2/\kappa$ | 4.43 × 10⁻⁴ | 0.236 | 0.158 |
| $4/\kappa$ | 8.86 × 10⁻⁴ | 0.133 | 0.107 |

*The overshoot.* Setting $ds^2/dq=0$ gives $q=D/(\tfrac32k_BT+2D)$, which for $D>0$ lies between 0 and 1. The width peaks at

$$t_{\max}=\frac1\kappa\ln\left(2+\frac{3k_BT}{2D}\right),\qquad
s_{\max}^2=k_BT\left[\tfrac32k_BT+\frac{D^2}{\tfrac32k_BT+2D}\right].$$

For this model $t_{\max}=$ 1.68 × 10⁻⁴ s and $s_{\max}=$ 0.203 eV. The final width is $\sqrt{3/2}\,k_BT=$ 0.0950 eV, which is smaller. The group therefore overshoots: random exchange, whose strength $B$ is proportional to energy, first broadens it. Then the drift, which pulls harder on the faster electrons, gathers it into the Maxwellian at the temperature of the vapour.